# Where do the Rydberg blockade radius and the $\sqrt N$ Rabi frequency come from?

**Question**

Take $N$ atoms driven on resonance to a Rydberg state, with pair interaction $V=C_6/R^6$. I would like to derive that atoms inside $R_b=(|C_6|/\hbar\Omega)^{1/6}$ share one excitation and oscillate at $\sqrt N\,\Omega$. Is "inside $R_b$" enough when $N$ is large, and how probable is a second excitation? And what replaces $R_b$ for Rydberg excitons in Cu₂O if the linewidth exceeds $\Omega$?

**Answer**

The factor $\sqrt N$ comes from adding $N$ excitation amplitudes coherently. The interaction has to exceed this enhanced coupling, so "inside $R_b$" is not enough for large $N$. Under weak drive the linewidth takes the place of $\Omega$ in the radius. Each statement follows from the amplitude equations below.

### 1. Premises and conventions

1. There are $N$ identical two-level emitters at fixed positions, with ground state $|g\rangle$ and Rydberg state $|r\rangle$. Write $\sigma_j=|g_j\rangle\langle r_j|$ and $n_j=\sigma_j^\dagger\sigma_j$.
2. A classical field drives each on resonance with the same Rabi frequency $\Omega>0$, in the rotating-wave approximation. An isolated emitter without decay then has the excitation probability $\sin^2(\Omega t/2)$. The optical phase $e^{i\mathbf k\cdot\mathbf r_j}$ is absorbed into $|r_j\rangle$.
3. Two excitations a distance $R_{jk}$ apart have the extra energy $V_{jk}=\hbar v_{jk}=C_6/R_{jk}^6$. The constant $C_6$ is isotropic, and pair energies add.
4. At $t=0$ the system is in $|G\rangle=|g\dots g\rangle$. Decay is absent until section 4.

In the rotating frame the Hamiltonian is

$$H=\frac{\hbar\Omega}{2}\sum_j(\sigma_j+\sigma_j^\dagger)+\sum_{j<k}V_{jk}\,n_jn_k .$$

Let $c_0$ be the amplitude of $|G\rangle$, $c_j$ that of the state with emitter $j$ excited, $c_{jk}$ that of the state with $j$ and $k$ excited, and so on. The drive flips one emitter at a time, so the Schrödinger equation reads

$$i\dot c_0=\frac\Omega2\sum_jc_j, \tag{1}$$

$$i\dot c_j=\frac\Omega2\Big(c_0+\sum_{k\ne j}c_{jk}\Big), \tag{2}$$

$$i\dot c_{jk}=v_{jk}c_{jk}+\frac\Omega2\Big(c_j+c_k+\sum_{l\ne j,k}c_{jkl}\Big). \tag{3}$$

The first excitation is resonant, while the second is detuned by $v_{jk}$. The **blockade radius** is defined as the distance at which this detuning equals $\Omega$ in magnitude:

$$R_b=\left(\frac{|C_6|}{\hbar\Omega}\right)^{1/6},\qquad \frac{|V(R)|}{\hbar\Omega}=\left(\frac{R_b}{R}\right)^6 .$$

Let $D$ be the diameter of the sample, so that $|V_{jk}|\ge|V(D)|$ for every pair. We expand in

$$\eta=\frac{\hbar\sqrt N\,\Omega}{|V(D)|}=\sqrt N\left(\frac{D}{R_b}\right)^6\ll1 . \tag{4}$$

Section 3 shows that this parameter controls the terms we drop.

### 2. The collective oscillation

At zeroth order, set all amplitudes with two or more excitations to zero. Equation (2) then gives every $c_j$ the same derivative. They all start from zero, so they stay equal: $c_j=c_W/\sqrt N$, where $c_W$ is the amplitude of the normalised symmetric state

$$|W\rangle=\frac1{\sqrt N}\sum_j\sigma_j^\dagger|G\rangle .$$

Inserting this in (1) and (2) gives

$$i\dot c_0=\frac{\Omega_N}{2}c_W,\qquad i\dot c_W=\frac{\Omega_N}{2}c_0,\qquad \boxed{\Omega_N=\sqrt N\,\Omega}$$

The coupling is a sum of $N$ equal terms, each weighted by $1/\sqrt N$. With $c_0(0)=1$ the solution is

$$c_0=\cos\frac{\Omega_Nt}{2},\qquad c_W=-i\sin\frac{\Omega_Nt}{2}. \tag{5}$$

At $t=\pi/\Omega_N$ the sample holds one excitation, found on any given emitter with probability $1/N$.

### 3. The second excitation

For the next order, insert (5) in (3) and omit the triple amplitudes:

$$i\dot c_{jk}=v_{jk}c_{jk}-\frac{i\Omega}{\sqrt N}\sin\frac{\Omega_Nt}{2}.$$

The solution with $c_{jk}(0)=0$, as substitution confirms, is

$$c_{jk}=\frac{i\Omega}{\sqrt N}\,\frac{v_{jk}\sin\frac{\Omega_Nt}{2}+\frac{i\Omega_N}{2}\left(\cos\frac{\Omega_Nt}{2}-e^{-iv_{jk}t}\right)}{v_{jk}^2-\Omega_N^2/4}.$$

Since $\Omega_N/|v_{jk}|\le\eta$, the leading term is

$$c_{jk}\simeq-\frac{\Omega}{v_{jk}}\frac{c_W}{\sqrt N}=-\frac{\Omega}{v_{jk}}\,c_j . \tag{6}$$

The probability that a given pair is excited is therefore

$$\boxed{P_{jk}\simeq\frac1N\left(\frac{\hbar\Omega}{V_{jk}}\right)^2\sin^2\frac{\Omega_Nt}{2}} \tag{7}$$

The suppression factor $(\hbar\Omega/V_{jk})^2$ multiplies the probability $|c_j|^2$ that one given member of the pair is already excited. Summing over the $N(N-1)/2$ pairs, with $x=R_{jk}/D$ and angle brackets for the pair average, gives

$$P_2\simeq\frac{N-1}{2N}\,\eta^2\,\langle x^{12}\rangle\sin^2\frac{\Omega_Nt}{2}\le\frac{\eta^2}{2}.$$

For a uniformly filled ball the average can be done. The ball overlaps a copy of itself displaced by $xD$ in the volume fraction $1-\tfrac32x+\tfrac12x^3$. Multiplying by the shell volume divided by the ball volume, $24x^2\,dx$, gives the distribution of pair distances. Hence

$$\langle x^{12}\rangle=\int_0^1 24x^{14}\left(1-\tfrac32x+\tfrac12x^3\right)dx=\frac1{60},$$

and for $N\gg1$ the peak probability of a double excitation is

$$P_2^{\max}\simeq\frac{\eta^2}{120}. \tag{8}$$

At fixed $D/R_b$ this grows in proportion to $N$, so the factor $\sqrt N$ in (4) cannot be dropped. Writing $\eta=(D/R_N)^6$ shows that the length to compare with $D$ is

$$R_N=\left(\frac{|C_6|}{\hbar\sqrt N\,\Omega}\right)^{1/6}=R_b\,N^{-1/12}.$$

Two omitted terms remain to be checked.

- **Triple excitations.** The amplitude $c_{jkl}$ is driven by three pair amplitudes and detuned by $v_{jk}+v_{jl}+v_{kl}$. These three terms share the sign of $C_6$ and cannot cancel. The step that led to (6) then makes $c_{jkl}$ at most of order $[\hbar\Omega/V(D)]^2c_j$. The sum in (3) has fewer than $N$ terms, so it is at most of order $\eta^2c_j$.
- **Back-action of the pairs.** Inserting (6) in (2) shifts the frequency of $c_j$ by $-\tfrac12\Omega^2\sum_{k\ne j}1/v_{jk}$. The magnitude of this shift is at most $\eta\,\Omega_N/2$.

Equations (5) and (7) thus hold for $\eta\ll1$ and for times with $\eta\,\Omega_Nt/2\ll1$.

### 4. Including the linewidth

Now let each excitation decay independently at the population decay rate $\Gamma$, with no additional dephasing. The Lindblad equation is

$$\dot\rho=-\frac i\hbar\left(H_{\rm eff}\rho-\rho H_{\rm eff}^\dagger\right)+\Gamma\sum_j\sigma_j\rho\,\sigma_j^\dagger,\qquad H_{\rm eff}=H-\frac{i\hbar\Gamma}{2}\sum_jn_j .$$

**Weak drive, $\Omega_N\ll\Gamma$, at any interaction strength.** In the steady state, an element of $\rho$ between states with $m$ and $m'$ excitations starts at order $\Omega^{m+m'}$. The last term of the Lindblad equation feeds it from elements with $m+1$ and $m'+1$ excitations, which are two orders higher. To leading order the elements are therefore products of amplitudes governed by $H_{\rm eff}$, with $c_0=1$. Equations (2) and (3) become

$$0=-\frac{i\Gamma}{2}c_j+\frac\Omega2,\qquad 0=(v_{jk}-i\Gamma)\,c_{jk}+\frac\Omega2(c_j+c_k).$$

A laser detuning $\Delta$ would add $-\Delta\,c_j$ to the first equation and give $|c_j|^2=\Omega^2/(4\Delta^2+\Gamma^2)$, so $\Gamma$ is the full linewidth at half maximum. On resonance,

$$c_j=-\frac{i\Omega}{\Gamma},\qquad c_{jk}=c_jc_k\,\frac{\Gamma}{\Gamma+iv_{jk}} .$$

The pair correlation $g_2=\langle n_jn_k\rangle/\langle n_j\rangle\langle n_k\rangle$ is then $|c_{jk}|^2/|c_jc_k|^2$, or

$$\boxed{g_2(R)=\frac{1}{1+(R_\Gamma/R)^{12}},\qquad R_\Gamma=\left(\frac{|C_6|}{\hbar\Gamma}\right)^{1/6}} \tag{9}$$

This is the blockade radius with $\Gamma$ in place of $\Omega$. Pair excitation is halved at $R_\Gamma$ and suppressed as $(\hbar\Gamma/V)^2$ well inside it. With $u=(R/R_\Gamma)^3$, the volume that one excitation excludes is

$$\mathcal V=\int(1-g_2)\,d^3R=\frac{4\pi}{3}R_\Gamma^3\int_0^\infty\frac{du}{1+u^4}=\frac{\sqrt2\,\pi^2}{3}R_\Gamma^3 . \tag{10}$$

**Full blockade, $V(D)\to\infty$, at any drive strength.** Each $\sigma_j$ maps $|W\rangle$ to $|G\rangle/\sqrt N$, so the $N$ decay channels together return $|W\rangle$ to $|G\rangle$ at the rate $\Gamma$. The dynamics stays within these two states. For $P=\rho_{WW}$ and $y=-2\,\mathrm{Im}\,\rho_{WG}$ the Lindblad equation gives

$$\dot P=-\Gamma P+\frac{\Omega_N}{2}y,\qquad \dot y=-\frac\Gamma2y+\Omega_N(1-2P).$$

Eliminating $y$ leaves

$$\ddot P+\frac{3\Gamma}{2}\dot P+\left(\Omega_N^2+\frac{\Gamma^2}{2}\right)P=\frac{\Omega_N^2}{2}.$$

For $\Omega_N>\Gamma/4$ and $P(0)=\dot P(0)=0$, the solution is

$$P(t)=\frac{\Omega_N^2}{2\Omega_N^2+\Gamma^2}\left[1-e^{-3\Gamma t/4}\left(\cos\omega t+\frac{3\Gamma}{4\omega}\sin\omega t\right)\right], \tag{11}$$

with $\omega=\sqrt{\Omega_N^2-\Gamma^2/16}$. Its derivative is proportional to $e^{-3\Gamma t/4}\sin\omega t$, so the first maximum falls at $t_1=\pi/\omega$.

Weakly damped, blockaded oscillations thus occupy the window

$$\Gamma\ll\sqrt N\,\Omega\ll|V(D)|/\hbar ,$$

which exists when $(D/R_\Gamma)^6\ll1$. The linewidth is to be compared with $\Omega_N$, so the sample can oscillate even if $\Omega\ll\Gamma$.

### 5. Illustration: a model of Rydberg excitons in Cu₂O

Model one exciton level by assigning one emitter to each unit cell of volume $a^3$, with $|r_j\rangle$ standing for an exciton whose centre of mass lies in cell $j$. The lattice constant is $a$ = 4.27014 Å (compiled value at 300 K, Rimmer 2014).

The other parameters are assumed: $C_6$ = 1 meV µm⁶, a linewidth $\hbar\Gamma$ = 0.002 meV, a coupling per cell $\hbar\Omega$ = 5 × 10⁻¹¹ eV, and a spherical crystal of diameter $D$ = 1.5 µm. The results below are therefore those of the model.

| Quantity | Value |
|---|---|
| Number of cells, $N=\pi D^3/6a^3$ | 2.27 × 10¹⁰ |
| Collective coupling $\hbar\Omega_N$ | 0.00753 meV |
| Weakest interaction $V(D)$ | 0.0878 meV |
| Expansion parameter $\eta$ | 0.0858 |
| Radius $R_b$ from the coupling per cell | 16.5 µm |
| Collective radius $R_N$ | 2.26 µm |
| Linewidth radius $R_\Gamma$ | 2.82 µm |

With the drive turned down to $\Omega_N\ll\Gamma$, equation (9) gives $g_2$ = 5.2 × 10⁻⁴ for two excitons at opposite ends of the sphere, and less for every closer pair. In an extended crystal with the same $C_6$ and $\Gamma$, in the weak-drive limit $\Omega\to0$, one exciton would exclude the volume $\mathcal V$ = 104 µm³, by (10).

At the assumed drive, $\Omega/\Gamma$ is 2.5 × 10⁻⁵, but $\Omega_N/\Gamma$ is 3.77, so the population oscillates. Equation (11) puts the first maximum at $t_1$ = 275 ps, with $P$ = 0.74. Up to that time the back-action phase $\eta\,\Omega_Nt_1/2$ is bounded by 0.14. Without decay, (8) gives a peak two-exciton probability of 6.1 × 10⁻⁵.

At fixed coupling per cell, $N\propto D^3$ makes $\eta\propto D^{15/2}$. The parameter $\eta$ therefore reaches 1 at the diameter $D\,\eta^{-2/15}$ = 2.08 µm, which is less than a fifth of $R_b$.